# When moving electrodes closer makes gas breakdown harder: test program

```python
"""
Result under test: at fixed gas pressure p, the breakdown voltage of a plane gap d
    V_b = B*pd / ln(A*pd/L),   L = ln(1 + 1/gamma),
has a minimum at pd = e*L/A, and to the left of it a smaller gap needs MORE voltage.
Symbols: alpha = ionizations per cm of electron path along the field,
    alpha/p = A*exp(-B*p/E)  (Townsend law), E = V/d,
    gamma = electrons released at the cathode per arriving ion,
    M = gamma*(exp(alpha*d)-1) = new cathode electrons per starting electron.
Units: cm, Torr, V unless a name or comment says otherwise; the sideways spread
is in mm, and the electron-emission part at the end uses m and V/m.
Nitrogen values of A, B, gamma are rough typical numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

A = 12.0            # 1/(cm Torr)
B = 340.0           # V/(cm Torr)
GAMMA = 0.01
P = 1.0             # Torr
FIT_LOW, FIT_HIGH = 100.0, 600.0   # rough range of the fit, V/(cm Torr)
L = np.log1p(1 / GAMMA)


def townsend(x):
    """alpha/p for reduced field x = E/p."""
    return A * np.exp(-B / x)


def paschen(pd, gamma=GAMMA):
    return B * pd / np.log(A * pd / np.log1p(1 / gamma))


# ---- Townsend law from sampled free paths -------------------------------
rng = np.random.default_rng(7)
for field in (200.0, 340.0, 550.0):
    paths = rng.exponential(1 / (A * P), 1_000_000)
    ionizing = np.count_nonzero(field * paths >= B / A)
    sampled_alpha = ionizing / paths.sum()
    assert abs(sampled_alpha / (P * townsend(field / P)) - 1) < 0.01


# ---- Breakdown from the current equations and boundary conditions --------
def ion_current_at_anode(voltage, gap):
    """Start with electron current 1 and ion current 1/gamma at the cathode.
    A self-sustained discharge has zero ion current at the anode."""
    alpha = P * townsend(voltage / (P * gap))
    sol = solve_ivp(lambda x, j: [alpha * j[0], -alpha * j[0]], (0, gap),
                    [1.0, 1 / GAMMA], method="DOP853", rtol=1e-10, atol=1e-10)
    assert sol.success
    return sol.y[1, -1]


def transport_voltage(gap):
    return brentq(ion_current_at_anode, 200.0, 2000.0, args=(gap,), xtol=1e-8)


worst = 0.0
for gap in (0.45, 0.7, 0.8, 1.0, 2.0, 4.0):
    worst = max(worst, abs(transport_voltage(gap) / paschen(P * gap) - 1))
assert worst < 1e-6

numeric_min = minimize_scalar(transport_voltage, bounds=(0.6, 2.0),
                              method="bounded", options={"xatol": 1e-5})
pd_min = np.e * L / A
v_min = np.e * B * L / A
assert abs(P * numeric_min.x / pd_min - 1) < 1e-3
assert abs(numeric_min.fun / v_min - 1) < 1e-6
assert transport_voltage(0.7) > transport_voltage(0.8) > transport_voltage(1.0)
assert transport_voltage(4.0) > transport_voltage(2.0) > transport_voltage(1.1)

# Below pd = L/A even an enormous voltage does not suffice in this model.
pd_limit = L / A
assert ion_current_at_anode(1e7, 0.99 * pd_limit / P) > 0
assert ion_current_at_anode(1e7, 1.01 * pd_limit / P) < 0

# ---- At fixed voltage, alpha*d has a maximum as the gap changes ----------
V_TEST = 380.0
pd_grid = np.linspace(0.2, 5.0, 480001)
growth = pd_grid * townsend(V_TEST / pd_grid)
best = np.argmax(growth)
assert abs(pd_grid[best] - V_TEST / B) < 1e-3
assert abs(growth[best] - A * V_TEST / (np.e * B)) < 1e-6


# ---- General ionization law, variable gamma, starting distance -----------
def general_voltage(pd, law=townsend, gamma_of=lambda x: GAMMA, start=0.0):
    """start = voltage an electron must fall through before it can ionize."""
    def residual(v):
        x = v / pd
        return law(x) * pd * (1 - start / v) - np.log1p(1 / gamma_of(x))
    return brentq(residual, 20.0, 1e6, xtol=1e-10, rtol=1e-13)


def log_slope(func, z, h=1e-4):
    return (np.log(func(z * np.exp(h))) - np.log(func(z * np.exp(-h)))) / (2 * h)


def other_law(x):
    return 30.0 * np.exp(-26.0 / np.sqrt(x))


def rising_gamma(x):
    return GAMMA * x / B


def fixed_gamma(x):
    return GAMMA


for law, gam in ((townsend, fixed_gamma), (other_law, fixed_gamma),
                 (townsend, rising_gamma)):
    signs = []
    for pd in (0.6, 3.0):
        x = general_voltage(pd, law, gam) / pd
        s = log_slope(law, x)
        g = -log_slope(lambda y: np.log1p(1 / gam(y)), x)
        measured = log_slope(lambda q: general_voltage(q, law, gam), pd)
        assert abs(measured - (1 - 1 / (s + g))) < 1e-5
        signs.append(np.sign(measured))
    assert signs == [-1.0, 1.0]

for pd in (0.7, 2.0):
    derived_slope = 1 - 1 / np.log(A * pd / L)
    assert abs(log_slope(general_voltage, pd) - derived_slope) < 1e-5


def curve_minimum(**options):
    res = minimize_scalar(lambda q: general_voltage(q, **options),
                          bounds=(0.5, 3.0), method="bounded",
                          options={"xatol": 1e-7})
    return res.x, res.fun


# ---- Printed worked example ----------------------------------------------
print("Nitrogen, rough typical parameters")
print(f"A = {A:.0f} /(cm Torr), B = {B:.0f} V/(cm Torr)")
print(f"gamma = {GAMMA}, pressure = {P:.1f} Torr")
print(f"rough fit range E/p = {FIT_LOW:.0f} to {FIT_HIGH:.0f} V/(cm Torr)")
print(f"effective ionizing voltage B/A = {B / A:.1f} V")
print(f"L = ln(1+1/gamma) = {L:.3f}")
print(f"pd at minimum = {pd_min:.3f} Torr cm"
      f" = {pd_min * const.torr * 0.01:.3f} Pa m")
print(f"gap at minimum = {10 * pd_min / P:.2f} mm")
print(f"minimum breakdown voltage = {v_min:.1f} V")
print(f"model limit pd = L/A = {pd_limit:.3f} Torr cm,"
      f" gap {10 * pd_limit / P:.2f} mm")
print(f"largest relative gap, transport vs formula = {worst:.1e}")
print("Breakdown: gap mm | V_b V | E/p V/(cm Torr) | alpha 1/cm")
for gap in (4.0, 2.0, pd_min / P, 1.0, 0.8, 0.7):
    v = paschen(P * gap)
    x = v / (P * gap)
    assert FIT_LOW < x < FIT_HIGH
    print(f"  {10 * gap:5.2f} | {v:.1f} | {x:.0f} | {P * townsend(x):.3f}")

slope7 = 1 - 1 / np.log(A * 0.7 * P / L)
print(f"slope dlnV/dln(pd) at 7 mm = {slope7:.3f}")
print(f"rise of V_b from minimum to 7 mm = {paschen(0.7 * P) - v_min:.1f} V"
      f" = {100 * (paschen(0.7 * P) / v_min - 1):.1f} %")

print(f"Fixed {V_TEST:.0f} V: gap mm | E V/cm | alpha 1/cm | alpha*d | M")
feedback = []
for gap in (2.0, 1.0, 0.7):
    alpha = P * townsend(V_TEST / (P * gap))
    M = GAMMA * np.expm1(alpha * gap)
    feedback.append(M)
    # the transport solution must agree on which gaps break down
    assert (M > 1) == (ion_current_at_anode(V_TEST, gap) < 0)
    print(f"  {10 * gap:.0f} | {V_TEST / gap:.0f} | {alpha:.2f}"
          f" | {alpha * gap:.2f} | {M:.2f}")
assert feedback[0] < 1 < feedback[1] and feedback[2] < 1
print(f"gap of largest alpha*d at {V_TEST:.0f} V = {10 * V_TEST / B / P:.2f} mm,"
      f" alpha*d = {A * V_TEST / (np.e * B):.2f}")

# ---- Size of neglected effects ------------------------------------------
V7 = paschen(0.7 * P)
print("Neglected effects: V_b at 7 mm | minimum V | its gap mm")
START = 15.6        # V, rough ionization voltage of the nitrogen molecule
cases = {
    "gamma = 0.005": dict(gamma_of=lambda x: 0.005),
    "gamma = 0.02": dict(gamma_of=lambda x: 0.02),
    "gamma proportional to E/p": dict(gamma_of=rising_gamma),
    f"first {START} V without ionization": dict(start=START),
}
for label, options in cases.items():
    q_min, low = curve_minimum(**options)
    assert q_min > 0.7 * P      # 7 mm stays on the left branch
    print(f"  {label}: {general_voltage(0.7 * P, **options):.1f}"
          f" | {low:.1f} | {10 * q_min / P:.2f}")
print(f"starting distance at 7 mm = {7 * START / V7:.2f} mm")

T_REF, WARMING = 293.0, 5.0
warm_pd = 0.7 * P * T_REF / (T_REF + WARMING)
print(f"gas {WARMING:.0f} K warmer than {T_REF:.0f} K, same p, 7 mm:"
      f" V_b = {paschen(warm_pd):.1f} V")

ELECTRON_VOLTS = 5.0    # rough ratio of diffusion coefficient to mobility, V
spread = 7 * np.sqrt(2 * ELECTRON_VOLTS / V7)
print(f"sideways rms spread per axis at 7 mm = {spread:.2f} mm"
      f" (D/mobility {ELECTRON_VOLTS:.0f} V)")

WORK_FUNCTION, ENHANCEMENT = 4.5, 100.0    # eV and field factor, rough


def emission_exponent(field_v_per_m):
    """Triangular-barrier tunnelling exponent; current scales roughly as exp(-result).
    The image force is left out; it would lower the 760 Torr value below
    from about 25 to about 19."""
    barrier = WORK_FUNCTION * const.e
    return (4 * np.sqrt(2 * const.m_e) * barrier**1.5
            / (3 * const.e * const.hbar * ENHANCEMENT * field_v_per_m))


# check the exponent against direct integration of the decay constant
test_field = 2.0e7
width = WORK_FUNCTION / (ENHANCEMENT * test_field)
z = (np.arange(200000) + 0.5) * width / 200000
height = const.e * (WORK_FUNCTION - ENHANCEMENT * test_field * z)
direct = 2 * np.sum(np.sqrt(2 * const.m_e * height)) / const.hbar * width / 200000
assert abs(direct / emission_exponent(test_field) - 1) < 1e-5

field7 = V7 / 0.007
gap_atm = pd_min / 760 * 0.01      # m
field_atm = v_min / gap_atm
print(f"work function {WORK_FUNCTION} eV, field enhancement {ENHANCEMENT:.0f}")
print(f"field at 7 mm = {field7 * 1e-8:.2e} MV/cm,"
      f" emission exponent = {emission_exponent(field7):.0f}")
print(f"at 760 Torr: gap at minimum = {gap_atm * 1e6:.1f} um,"
      f" field = {field_atm * 1e-8:.3f} MV/cm")
print(f"emission exponent there = {emission_exponent(field_atm):.1f}")

print("all tests passed")
```

It prints:

```
Nitrogen, rough typical parameters
A = 12 /(cm Torr), B = 340 V/(cm Torr)
gamma = 0.01, pressure = 1.0 Torr
rough fit range E/p = 100 to 600 V/(cm Torr)
effective ionizing voltage B/A = 28.3 V
L = ln(1+1/gamma) = 4.615
pd at minimum = 1.045 Torr cm = 1.394 Pa m
gap at minimum = 10.45 mm
minimum breakdown voltage = 355.4 V
model limit pd = L/A = 0.385 Torr cm, gap 3.85 mm
largest relative gap, transport vs formula = 9.0e-11
Breakdown: gap mm | V_b V | E/p V/(cm Torr) | alpha 1/cm
  40.00 | 580.7 | 145 | 1.154
  20.00 | 412.4 | 206 | 2.308
  10.45 | 355.4 | 340 | 4.415
  10.00 | 355.8 | 356 | 4.615
   8.00 | 371.4 | 464 | 5.769
   7.00 | 397.4 | 568 | 6.593
slope dlnV/dln(pd) at 7 mm = -0.670
rise of V_b from minimum to 7 mm = 42.0 V = 11.8 %
Fixed 380 V: gap mm | E V/cm | alpha 1/cm | alpha*d | M
  20 | 190 | 2.00 | 4.01 | 0.54
  10 | 380 | 4.90 | 4.90 | 1.34
  7 | 543 | 6.41 | 4.49 | 0.88
gap of largest alpha*d at 380 V = 11.18 mm, alpha*d = 4.93
Neglected effects: V_b at 7 mm | minimum V | its gap mm
  gamma = 0.005: 517.5 | 408.4 | 12.01
  gamma = 0.02: 313.5 | 302.8 | 8.91
  gamma proportional to E/p: 348.1 | 346.2 | 7.88
  first 15.6 V without ionization: 423.9 | 371.0 | 10.91
starting distance at 7 mm = 0.27 mm
gas 5 K warmer than 293 K, same p, 7 mm: V_b = 402.1 V
sideways rms spread per axis at 7 mm = 1.11 mm (D/mobility 5 V)
work function 4.5 eV, field enhancement 100
field at 7 mm = 5.68e-04 MV/cm, emission exponent = 11486
at 760 Torr: gap at minimum = 13.8 um, field = 0.258 MV/cm
emission exponent there = 25.2
all tests passed
```
